# Charge transfer in CIS and TDHF: the distance law and the offset: test program

```python
"""
Result under test: for charge transfer from donor D to acceptor A at distance R,
where neither frozen ion has a dipole component along the D-A axis (dipoles
taken about the two points between which R is measured; here N and B),
CIS and TDHF give  omega = eps_a - eps_i - e^2/(4 pi eps0 R) + O(R^-3).
The 1/R term comes from the exchange part of the response kernel.
eps_i: occupied HF orbital energy of D;  eps_a: virtual HF orbital energy of A.
Ion cost W = E(ion) - E(neutral), i.e. IP for a donor and -EA for an acceptor.
relaxation  = W(frozen orbitals) - W(Delta-SCF)
correlation = W(Delta-SCF) - W(correlated reference)
The asymptotic error of CIS/TDHF is the sum of both quantities over D and A.
Internal work is in hartree and bohr; printed energies are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import block_diag, eigh
from pyscf import gto, scf, ao2mo, cc, fci, lib

lib.num_threads(1)
EV = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] / const.angstrom
BASIS = "cc-pvdz"


def make_mol(atoms, charge=0, spin=0):
    """Molecule from a list of (symbol, position in angstrom)."""
    geometry = [(s, tuple(np.array(x, float) / BOHR)) for s, x in atoms]
    return gto.M(atom=geometry, unit="Bohr", basis=BASIS, charge=charge,
                 spin=spin, verbose=0)


def run_scf(mf, dm0=None):
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-8, 200
    mf.kernel(dm0=dm0)
    assert mf.converged
    return mf


def ccsdt_energy(mf):
    solver = cc.CCSD(mf)
    solver.kernel()
    assert solver.converged
    return solver.e_tot + solver.ccsd_t()


def fci_energy(mf, nelec):
    """Full CI energy for (alpha, beta) electrons in the orbitals of mf."""
    c = mf.mo_coeff
    h = c.T @ mf.get_hcore() @ c
    eri = ao2mo.kernel(mf.mol.intor("int2e", aosym="s8"), c)
    return fci.direct_spin1.kernel(h, eri, c.shape[1], nelec,
                                   ecore=mf.mol.energy_nuc())[0]


def fragment(atoms, role, reference):
    """Neutral and ion of one fragment; role is 'donor' or 'acceptor'."""
    mol = make_mol(atoms)
    mf = run_scf(scf.RHF(mol))
    nocc = mol.nelectron // 2
    da = mf.make_rdm1() / 2
    db = da.copy()
    if role == "donor":
        index, charge = nocc - 1, 1
        orb = mf.mo_coeff[:, index]
        db = db - np.outer(orb, orb)
        koopmans = -mf.mo_energy[index]
        ion_nelec = (nocc, nocc - 1)
    else:
        index, charge = nocc, -1
        orb = mf.mo_coeff[:, index]
        da = da + np.outer(orb, orb)
        koopmans = mf.mo_energy[index]
        ion_nelec = (nocc + 1, nocc)
    frozen_dm = np.array([da, db])
    # Frozen-ion cost from the energy functional, against the orbital energy
    frozen = scf.UHF(mol).energy_tot(dm=frozen_dm) - mf.e_tot
    assert abs(frozen - koopmans) < 1e-6
    ion = run_scf(scf.UHF(make_mol(atoms, charge, 1)), frozen_dm)
    dscf = ion.e_tot - mf.e_tot
    assert frozen - dscf > 0.0
    if reference == "FCI":
        exact = fci_energy(mf, ion_nelec) - fci_energy(mf, (nocc, nocc))
    else:
        exact = ccsdt_energy(ion) - ccsdt_energy(mf)
    return dict(mol=mol, mf=mf, orb=orb, eps=mf.mo_energy[index], ion=ion,
                frozen_dm=frozen_dm, frozen=frozen, dscf=dscf, exact=exact,
                relax=frozen - dscf, corr=dscf - exact)


def ring(radius, x_shift, plane):
    """Three hydrogen positions on a circle, in the yz or the xy plane."""
    points = []
    for angle in 2 * np.pi * np.arange(3) / 3:
        u, v = radius * np.cos(angle), radius * np.sin(angle)
        points.append((x_shift, u, v) if plane == "yz" else (u, v, 0.0))
    return points


NH_AXIAL, NH_RADIAL, BH = 0.38, 0.94, 1.19
HH = 0.74
ammonia = [("N", (0, 0, 0))] + [("H", p) for p in ring(NH_RADIAL, NH_AXIAL, "yz")]
borane = [("B", (0, 0, 0))] + [("H", p) for p in ring(BH, 0.0, "xy")]
D = fragment(ammonia, "donor", "CCSD(T)")
A = fragment(borane, "acceptor", "CCSD(T)")
Be = fragment([("Be", (0, 0, 0))], "donor", "FCI")
H2 = fragment([("H", (0, 0, 0)), ("H", (0, 0, HH))], "acceptor", "FCI")

# CCSD(T) against full CI where full CI is affordable
be_ccsdt = ccsdt_energy(Be["ion"]) - ccsdt_energy(Be["mf"])
assert abs(be_ccsdt - Be["exact"]) * EV < 0.03
# Ionization of the two donors removes correlation energy
assert D["corr"] < 0 and Be["corr"] < 0

gap = A["eps"] - D["eps"]


def response_matrices(s, exchange=1.0):
    """Singlet A and B matrices; exchange scales only the kernel."""
    no, nv = s["no"], s["nv"]
    n = no * nv
    diag = (s["e"][None, no:] - s["e"][:no, None]).ravel()
    coul = 2 * s["ovov"].reshape(n, n)
    xa = s["oovv"].transpose(0, 2, 1, 3).reshape(n, n)
    xb = s["ovov"].transpose(0, 3, 2, 1).reshape(n, n)
    return np.diag(diag) + coul - exchange * xa, coul - exchange * xb


def cis_energy(a_mat, pair):
    w, x = eigh(a_mat)
    k = np.argmax(abs(x[pair]))
    assert x[pair, k] ** 2 > 0.8
    return w[k]


def tdhf_energy(a_mat, b_mat, pair):
    d, u = eigh(a_mat - b_mat)
    assert d.min() > 0
    root = (u * np.sqrt(d)) @ u.T
    w2, z = eigh(root @ (a_mat + b_mat) @ root)
    assert w2.min() > 0
    w = np.sqrt(w2)
    amplitude = (root @ z)[pair] / np.sqrt(w)
    return w[np.argmax(abs(amplitude))]


def supersystem(distance):
    """HF for D...A, with the acceptor moved by distance (angstrom) along z."""
    shifted = [(s, (p[0], p[1], p[2] + distance)) for s, p in borane]
    mol = make_mol(ammonia + shifted)
    mf = scf.RHF(mol)
    mf._eri = mol.intor("int2e", aosym="s8")
    run_scf(mf, block_diag(D["mf"].make_rdm1(), A["mf"].make_rdm1()))
    no = mol.nelectron // 2
    c, ovl = mf.mo_coeff, mf.get_ovlp()
    co, cv = c[:, :no], c[:, no:]
    nv, nd = cv.shape[1], D["mol"].nao
    pad_d = np.concatenate([D["orb"], np.zeros(A["mol"].nao)])
    pad_a = np.concatenate([np.zeros(nd), A["orb"]])
    od, oa = abs(co.T @ ovl @ pad_d), abs(cv.T @ ovl @ pad_a)
    assert od.max() > 0.95 and oa.max() > 0.95
    i, a = int(np.argmax(od)), int(np.argmax(oa))
    ovov = ao2mo.general(mf._eri, (co, cv, co, cv), compact=False)
    oovv = ao2mo.general(mf._eri, (co, co, cv, cv), compact=False)
    on_donor = np.sum(c[:nd] * (ovl @ c)[:nd], axis=0) > 0.5
    return dict(mol=mol, mf=mf, no=no, nv=nv, e=mf.mo_energy, i=i, a=a,
                pair=i * nv + a, on_donor=on_donor,
                ovov=ovov.reshape(no, nv, no, nv),
                oovv=oovv.reshape(no, no, nv, nv))


distances = [10.0, 20.0, 40.0, 80.0]
fractions = [0.0, 0.25, 1.0]
cis, tdhf, integral, relaxed = {}, {}, {}, {}
scaled = {f: {} for f in fractions}
for R in distances:
    s = supersystem(R)
    i, a, no, pair = s["i"], s["a"], s["no"], s["pair"]
    mf, mol = s["mf"], s["mol"]
    a_mat, b_mat = response_matrices(s)
    cis[R] = cis_energy(a_mat, pair)
    tdhf[R] = tdhf_energy(a_mat, b_mat, pair)
    integral[R] = s["oovv"][i, i, a, a]
    for f in fractions:
        scaled[f][R] = cis_energy(response_matrices(s, f)[0], pair)
    functional = scf.UHF(mol)
    functional._eri = mf._eri
    # One determinant built from the separately relaxed ions
    ions = np.array([block_diag(D["ion"].make_rdm1()[k], A["ion"].make_rdm1()[k])
                     for k in (0, 1)])
    relaxed[R] = functional.energy_tot(dm=ions) - mf.e_tot
    if R == distances[0]:
        ci, ca = mf.mo_coeff[:, i], mf.mo_coeff[:, no + a]
        direct = s["ovov"][i, a, i, a]
        assert abs(direct) < 1e-10
        # Exchange response by a finite rotation of orbital i towards a
        theta, fock_x = 1e-3, []
        for t in (theta, -theta):
            new = np.cos(t) * ci + np.sin(t) * ca
            dm = mf.make_rdm1() + 2 * (np.outer(new, new) - np.outer(ci, ci))
            fock_x.append(-0.5 * ca @ mf.get_jk(mol, dm)[1] @ ci)
        x_response = (fock_x[0] - fock_x[1]) / (2 * theta)
        assert abs(x_response + integral[R] + direct) < 1e-6
        # Triplet transfer energy directly from the energy of a determinant
        half = mf.make_rdm1() / 2
        det = np.array([half + np.outer(ca, ca), half - np.outer(ci, ci)])
        e_det = functional.energy_tot(dm=det) - mf.e_tot
        formula = s["e"][no + a] - s["e"][i] - integral[R]
        assert abs(e_det - formula) < 1e-6
        # Remove from B only the coupling of D->A transfer with A->D transfer
        occ_d = np.repeat(s["on_donor"][:no], s["nv"])
        vir_d = np.tile(s["on_donor"][no:], no)
        forward, backward = occ_d & ~vir_d, ~occ_d & vir_d
        b_cut = b_mat.copy()
        b_cut[np.ix_(forward, backward)] = 0.0
        b_cut[np.ix_(backward, forward)] = 0.0
        shift_full = tdhf[R] - cis[R]
        shift_cut = tdhf_energy(a_mat, b_cut, pair) - cis[R]
        assert abs(shift_cut) < 0.02 * abs(shift_full)

# Coefficient of 1/R from the two largest distances
r1, r2 = distances[-2:]
inverse_step = BOHR / r2 - BOHR / r1
coefficient = {f: (scaled[f][r2] - scaled[f][r1]) / inverse_step for f in fractions}
for f in fractions:
    assert abs(coefficient[f] + f) < 0.01
td_coefficient = (tdhf[r2] - tdhf[r1]) / inverse_step
assert abs(td_coefficient + 1) < 0.01


def quadrupole_zz(frag):
    """zz quadrupole of the frozen ion about its heavy atom, atomic units."""
    mol, n = frag["mol"], frag["mol"].nao
    rr = mol.intor("int1e_rr").reshape(3, 3, n, n)
    op = (2 * rr[2, 2] - rr[0, 0] - rr[1, 1]) / 2
    x = mol.atom_coords()
    nuclear = mol.atom_charges() @ (2 * x[:, 2]**2 - x[:, 0]**2 - x[:, 1]**2) / 2
    return nuclear - np.sum(frag["frozen_dm"].sum(axis=0) * op)


# R^-3 coefficient: from CIS energies, and from quadrupoles of frozen ions
c3_multipole = quadrupole_zz(A) - quadrupole_zz(D)
residual = {R: cis[R] - gap + BOHR / R for R in distances}
cubic = {R: residual[R] * (R / BOHR) ** 3 for R in distances}
c3_cis = 2 * cubic[r2] - cubic[r1]
assert abs(c3_cis - c3_multipole) < 0.03 * abs(c3_multipole) + 0.05

# TDHF minus CIS falls off as R^-6
td_shift = {R: tdhf[R] - cis[R] for R in distances}
power = np.log2(td_shift[10.0] / td_shift[20.0])
assert td_shift[10.0] < 0 and 5.7 < power < 6.5

# Relaxed ions in the supersystem: same 1/R law, lower limit
relaxed_limit = D["dscf"] + A["dscf"]
assert abs(relaxed[r1] - relaxed_limit + BOHR / r1) * EV < 2e-3
assert relaxed[r1] < cis[r1]

error = sum(f["relax"] + f["corr"] for f in (D, A))
error_be_h2 = sum(f["relax"] + f["corr"] for f in (Be, H2))
assert error > 0

print("Basis:", BASIS, "| NH3 donor, BH3 acceptor")
print(f"NH3: H offset along axis {NH_AXIAL} angstrom, from axis {NH_RADIAL} angstrom")
print(f"BH3: planar, B-H {BH} angstrom; H2: H-H {HH} angstrom")
print(f"eps_i (NH3 HOMO) = {D['eps']*EV:.4f} eV")
print(f"eps_a (BH3 LUMO) = {A['eps']*EV:.4f} eV")
print(f"orbital gap eps_a - eps_i = {gap*EV:.4f} eV")
for R in distances:
    coulomb = const.e / (4 * np.pi * const.epsilon_0 * R * const.angstrom)
    print(f"R = {R:.0f} angstrom: e^2/(4 pi eps0 R) = {coulomb:.5f} eV, "
          f"(ii|aa) = {integral[R]*EV:.5f} eV")
    print(f"   CIS = {cis[R]*EV:.5f} eV, TDHF = {tdhf[R]*EV:.5f} eV, "
          f"no exchange kernel = {scaled[0.0][R]*EV:.5f} eV")
    print(f"   CIS - gap + e^2/(4 pi eps0 R) = {residual[R]*EV*1e3:.4f} meV, "
          f"relaxed-ion determinant = {relaxed[R]*EV:.5f} eV")
for f in fractions:
    print(f"1/R coefficient, exchange fraction {f:.2f}: {coefficient[f]:.4f} "
          "(units of e^2/(4 pi eps0))")
print(f"1/R coefficient, TDHF: {td_coefficient:.4f} (units of e^2/(4 pi eps0))")
print(f"R^-3 coefficient from CIS = {c3_cis:.3f} hartree bohr^3")
print(f"R^-3 coefficient from quadrupoles = {c3_multipole:.3f} hartree bohr^3")
print(f"TDHF - CIS at 10 angstrom = {td_shift[10.0]*EV*1e6:.4f} micro-eV")
print(f"TDHF - CIS at 20 angstrom = {td_shift[20.0]*EV*1e6:.5f} micro-eV")
print(f"decay power of TDHF - CIS = {power:.3f}")
print(f"TDHF - CIS at 10 angstrom, transfer coupling cut = "
      f"{shift_cut*EV*1e6:.5f} micro-eV")
print("Ion costs W (IP for donor, -EA for acceptor):")
for name, f, ref in (("NH3 donor", D, "CCSD(T)"), ("BH3 acceptor", A, "CCSD(T)"),
                     ("Be donor", Be, "FCI"), ("H2 acceptor", H2, "FCI")):
    print(f"{name}: frozen {f['frozen']*EV:.3f} eV, Delta-SCF "
          f"{f['dscf']*EV:.3f} eV, {ref} {f['exact']*EV:.3f} eV")
    print(f"   relaxation {f['relax']*EV:.3f} eV, correlation {f['corr']*EV:.3f} eV")
print(f"Be IP by CCSD(T), check against FCI = {be_ccsdt*EV:.4f} eV")
print(f"NH3 -> BH3: reference limit = {(D['exact']+A['exact'])*EV:.3f} eV")
print(f"NH3 -> BH3: asymptotic CIS/TDHF error = {error*EV:.3f} eV "
      f"= {error*EV*const.e*const.N_A/1e3:.1f} kJ/mol")
print(f"Be -> H2: asymptotic CIS/TDHF error = {error_be_h2*EV:.3f} eV")
print("finished without a failed check")
```

Printed output:

```
Basis: cc-pvdz | NH3 donor, BH3 acceptor
NH3: H offset along axis 0.38 angstrom, from axis 0.94 angstrom
BH3: planar, B-H 1.19 angstrom; H2: H-H 0.74 angstrom
eps_i (NH3 HOMO) = -11.3901 eV
eps_a (BH3 LUMO) = 1.8929 eV
orbital gap eps_a - eps_i = 13.2830 eV
R = 10 angstrom: e^2/(4 pi eps0 R) = 1.43996 eV, (ii|aa) = 1.45269 eV
   CIS = 11.83214 eV, TDHF = 11.83214 eV, no exchange kernel = 13.28656 eV
   CIS - gap + e^2/(4 pi eps0 R) = -10.8689 meV, relaxed-ion determinant = 8.99964 eV
R = 20 angstrom: e^2/(4 pi eps0 R) = 0.71998 eV, (ii|aa) = 0.72158 eV
   CIS = 12.56174 eV, TDHF = 12.56174 eV, no exchange kernel = 13.28343 eV
   CIS - gap + e^2/(4 pi eps0 R) = -1.2483 meV, relaxed-ion determinant = 9.72330 eV
R = 40 angstrom: e^2/(4 pi eps0 R) = 0.35999 eV, (ii|aa) = 0.36019 eV
   CIS = 12.92283 eV, TDHF = 12.92283 eV, no exchange kernel = 13.28303 eV
   CIS - gap + e^2/(4 pi eps0 R) = -0.1494 meV, relaxed-ion determinant = 10.08374 eV
R = 80 angstrom: e^2/(4 pi eps0 R) = 0.18000 eV, (ii|aa) = 0.18002 eV
   CIS = 13.10296 eV, TDHF = 13.10296 eV, no exchange kernel = 13.28298 eV
   CIS - gap + e^2/(4 pi eps0 R) = -0.0183 meV, relaxed-ion determinant = 10.26379 eV
1/R coefficient, exchange fraction 0.00: 0.0003 (units of e^2/(4 pi eps0))
1/R coefficient, exchange fraction 0.25: -0.2500 (units of e^2/(4 pi eps0))
1/R coefficient, exchange fraction 1.00: -1.0007 (units of e^2/(4 pi eps0))
1/R coefficient, TDHF: -1.0007 (units of e^2/(4 pi eps0))
R^-3 coefficient from CIS = -2.267 hartree bohr^3
R^-3 coefficient from quadrupoles = -2.266 hartree bohr^3
TDHF - CIS at 10 angstrom = -0.5950 micro-eV
TDHF - CIS at 20 angstrom = -0.00900 micro-eV
decay power of TDHF - CIS = 6.047
TDHF - CIS at 10 angstrom, transfer coupling cut = -0.00003 micro-eV
Ion costs W (IP for donor, -EA for acceptor):
NH3 donor: frozen 11.390 eV, Delta-SCF 9.185 eV, CCSD(T) 10.308 eV
   relaxation 2.205 eV, correlation -1.122 eV
BH3 acceptor: frozen 1.893 eV, Delta-SCF 1.258 eV, CCSD(T) 0.760 eV
   relaxation 0.634 eV, correlation 0.498 eV
Be donor: frozen 8.409 eV, Delta-SCF 8.079 eV, FCI 9.290 eV
   relaxation 0.330 eV, correlation -1.211 eV
H2 acceptor: frozen 5.373 eV, Delta-SCF 5.195 eV, FCI 5.112 eV
   relaxation 0.177 eV, correlation 0.083 eV
Be IP by CCSD(T), check against FCI = 9.2897 eV
NH3 -> BH3: reference limit = 11.068 eV
NH3 -> BH3: asymptotic CIS/TDHF error = 2.215 eV = 213.7 kJ/mol
Be -> H2: asymptotic CIS/TDHF error = -0.620 eV
finished without a failed check
```
